\section*{Problem}

A bismuth alkyl, dilute in hydrogen, is carried by an axisymmetric jet onto a flat wafer at $z=0$. Outside the viscous layer the radial velocity is $ar$, with $a=$ 40 s$^{-1}$. The wafer is a perfect absorber, so the alkyl concentration $c$ vanishes on it, and $c\to c_0$ far above it. The mass-transfer coefficient is $k=J/c_0$, where $J$ is the flux onto the wafer, counted positive towards the surface. The model gas has an assumed kinematic viscosity $\nu=$ 3 cm$^2$/s and an assumed alkyl diffusivity $D=$ 1 cm$^2$/s, so the Schmidt number is $\mathrm{Sc}=\nu/D=$ 3.

(a) Find the velocity field and its wall shear. (b) Derive $k$ for large $\mathrm{Sc}$ from the concentration profile along the axis. (c) Derive it again from the growth of a concentration layer along the wafer. (d) Evaluate $k$ for the model gas and find the error of the large-$\mathrm{Sc}$ formula. (e) State what each route assumes.

Premises for all parts: the flow is steady, laminar and incompressible; $\nu$ and $D$ are constants; there is no gas-phase reaction and no thermal diffusion; and the alkyl is so dilute that its flux does not alter the flow.

\section*{(a) The flow and its wall shear}

Measure height by $\eta=z\sqrt{a/\nu}$ and try
\begin{equation}
u_r=a r F'(\eta),\qquad u_z=-2\sqrt{a\nu}\,F(\eta). \label{eq:flow}
\end{equation}
Continuity holds for any $F$, because $r^{-1}\partial_r(ru_r)=2aF'$ and $\partial_z u_z=-2aF'$. In the outer flow $u_r=ar$, and the radial momentum balance there gives $-\rho^{-1}\partial_r p=a^2r$. Since $u_z$ depends on $z$ alone, the axial momentum balance makes $\partial_z p$ independent of $r$. The radial pressure gradient is therefore the same at every height. The radial part of the viscous term vanishes because $u_r$ is proportional to $r$. What remains of the radial balance is
\begin{equation}
a^2r\left(F'^2-2FF''\right)=a^2r+a^2rF''' .
\end{equation}
Hence
\begin{equation}
F'''+2FF''-F'^2+1=0,\qquad F(0)=F'(0)=0,\quad F'(\infty)=1. \label{eq:homann}
\end{equation}
The two conditions at the wall express impermeability and no slip.

Differentiate (\ref{eq:homann}). The terms in $F'F''$ cancel and leave $F''''=-2FF'''$. At the wall (\ref{eq:homann}) gives $F'''(0)=-1$, so
\begin{equation}
F'''=-w,\qquad w(\eta)=e^{-q(\eta)},\qquad q(\eta)=2\int_0^\eta F(x)\,dx . \label{eq:w}
\end{equation}
Thus $F''$ decreases steadily. Because $F'$ tends to a finite limit, $F''$ must tend to zero, and integration from infinity gives
\begin{equation}
F''(\eta)=\int_\eta^\infty w(x)\,dx>0 .
\end{equation}
It follows that $F'$ and $F$ are positive for $\eta>0$. Two integral conditions also follow. With $s=F''(0)$,
\begin{equation}
s=\int_0^\infty w\,d\eta,\qquad 1=F'(\infty)=\int_0^\infty \eta\,w\,d\eta . \label{eq:moments}
\end{equation}

The number $s$ comes from a numerical solution of (\ref{eq:homann}). Place the outer condition at $\eta=4$, put $t=\eta/4$, and write
\begin{equation}
F=4\left[t-\frac{1-(1-t)^6}{6}\right]+\sum_{j=0}^{11}C_j\left(\frac{t^{j+2}}{j+2}-\frac{t^{j+3}}{j+3}\right).
\end{equation}
Each term of the sum has zero value and zero slope at $t=0$, and zero slope at $t=1$. The bracket supplies the required unit value of $dF/d\eta$ at $t=1$. All three boundary conditions therefore hold for any $C_j$. Setting the residual of (\ref{eq:homann}) to zero at twelve points gives twelve equations, which Newton's method solves starting from $C_j=0$. The points are $t_i=\tau_i^2(3-2\tau_i)$, with $\tau_i=(i+\frac12)/12$ and $i=0,\dots,11$. The result is
\begin{equation}
s=F''(0)= 1.312.
\end{equation}
As a check, the first integral in (\ref{eq:moments}), evaluated with the computed $F$ up to $\eta=4$, gives 1.312, and the second gives 1.000.

Near the wall $F'\simeq s\eta$, so
\begin{equation}
u_r\simeq G\,r z,\qquad G=s\,a^{3/2}\nu^{-1/2}. \label{eq:G}
\end{equation}
The wall velocity gradient is $Gr$: it grows in proportion to the radius.

\section*{(b) First route: profile along the axis}

\textbf{Reduction to one variable.} The axial velocity, the wall condition and the far condition do not contain $r$. A concentration $c(z)$ can therefore satisfy the full convection--diffusion equation. Radial convection and radial diffusion vanish for it, and the remainder is
\begin{equation}
u_z\frac{dc}{dz}=D\frac{d^2c}{dz^2}
\quad\Longrightarrow\quad
\frac{d^2c}{d\eta^2}+2\,\mathrm{Sc}\,F\,\frac{dc}{d\eta}=0 .
\end{equation}
One integration shows that $dc/d\eta$ is proportional to $e^{-\mathrm{Sc}\,q}=w^{\mathrm{Sc}}$. A second integration, with $c(0)=0$ and $c(\infty)=c_0$, fixes the factor:
\begin{equation}
\frac{dc}{d\eta}=\frac{c_0\,w^{\mathrm{Sc}}}{I(\mathrm{Sc})},\qquad
I(\mathrm{Sc})=\int_0^\infty e^{-\mathrm{Sc}\,q(\eta)}\,d\eta .
\end{equation}
At the wafer $w=1$ and the velocity is zero, so the flux is $J=D\,dc/dz$ and
\begin{equation}
k=\frac{D}{I(\mathrm{Sc})}\sqrt{\frac a\nu}. \label{eq:full}
\end{equation}
This holds for every $\mathrm{Sc}>0$ under the stated premises.

\textbf{The limit.} Substitute $\eta=\mathrm{Sc}^{-1/3}\xi$:
\begin{equation}
\mathrm{Sc}^{1/3}I(\mathrm{Sc})=\int_0^\infty
\exp\left[-\mathrm{Sc}\,q\left(\mathrm{Sc}^{-1/3}\xi\right)\right]d\xi .
\end{equation}
Since $q(0)=q'(0)=q''(0)=0$ and $q'''(0)=2s$, the exponent tends to $-s\xi^3/3$ at fixed $\xi$.

The limit may be taken under the integral if the integrand has an integrable bound independent of $\mathrm{Sc}$. Taylor's formula gives
\begin{equation}
\frac{q(\eta)}{\eta^3}=\int_0^1(1-\tau)^2F''(\eta\tau)\,d\tau ,
\end{equation}
which decreases with $\eta$ because $F''$ does. Hence $q\ge q(1)\eta^3$ for $\eta\le1$. For $\eta\ge1$, convexity of $q$ together with $q(0)=0$ gives $q\ge q(1)\eta$. For $\mathrm{Sc}\ge1$ the exponential is therefore at most
\begin{equation}
e^{-q(1)\xi^3}+e^{-q(1)\xi},
\end{equation}
which is integrable. Dominated convergence now gives
\begin{equation}
\lim_{\mathrm{Sc}\to\infty}\mathrm{Sc}^{1/3}I(\mathrm{Sc})
=\int_0^\infty e^{-s\xi^3/3}\,d\xi
=\left(\frac3s\right)^{1/3}\Gamma\left(\frac43\right),
\end{equation}
where the last step uses the variable $s\xi^3/3$ and $\frac13\Gamma(\frac13)=\Gamma(\frac43)$.

Put this into (\ref{eq:full}). The powers of $\nu$ combine as $-\frac12+\frac13=-\frac16$, and those of $D$ as $1-\frac13=\frac23$:
\begin{equation}
k_\infty=\beta\,a^{1/2}\nu^{-1/6}D^{2/3},\qquad
\beta=\frac{(s/3)^{1/3}}{\Gamma(4/3)}= 0.850. \label{eq:result}
\end{equation}
No radius appears.

\textbf{Sign of the error.} Because $F''\le s$, three integrations give $q\le s\eta^3/3$. The integrand of $I$ is then at least $e^{-\mathrm{Sc}\,s\eta^3/3}$, so $k<k_\infty$ at every finite $\mathrm{Sc}$. The limiting formula is an upper bound.

\section*{(c) Second route: layer growing along the wafer}

\textbf{Premises of the layer.} Now let $c$ depend on both $r$ and $z$. Assume that the concentration changes within the region where (\ref{eq:G}) holds, and that radial diffusion can be dropped. Continuity with $u_r=Grz$ and $u_z(0)=0$ gives $u_z=-Gz^2$, so
\begin{equation}
Grz\frac{\partial c}{\partial r}-Gz^2\frac{\partial c}{\partial z}
=D\frac{\partial^2c}{\partial z^2}. \label{eq:layer}
\end{equation}

\textbf{Streamline coordinate.} Define
\begin{equation}
y=\sqrt{\frac G2}\,rz .
\end{equation}
This is constant along a streamline, because $Grz\,\partial_r y-Gz^2\,\partial_z y=0$. With $r$ and $y$ as independent variables, the convective terms reduce to $u_r(\partial c/\partial r)_y$, where $u_r=\sqrt{2G}\,y$. Diffusion becomes $D(G/2)r^2\,\partial^2c/\partial y^2$. Replace $r$ by
\begin{equation}
X=\frac{D\sqrt{2G}}{3}\,r^3,\qquad \frac{dX}{dr}=D\sqrt{2G}\,r^2 ,
\end{equation}
and divide by $2GDr^2$:
\begin{equation}
y\frac{\partial c}{\partial X}=\frac14\frac{\partial^2c}{\partial y^2}. \label{eq:leveque}
\end{equation}
The stretching of the flow has been absorbed into the coordinates. Gas enters on streamlines close to the axis: at fixed $y>0$, $r\to0$ means $z\to\infty$. The entry condition is therefore $c=c_0$ at $X=0$, and the wafer condition is $c=0$ at $y=0$.

\textbf{Laplace transform.} Let $\theta=1-c/c_0$, so that $\theta=0$ at $X=0$ and $\theta=1$ at $y=0$. Transform in $X$, with transform variable $p>0$:
\begin{equation}
\frac{d^2\hat\theta}{dy^2}=4p\,y\,\hat\theta,\qquad \hat\theta(0)=\frac1p .
\end{equation}
The solution that stays bounded as $y\to\infty$ is
\begin{equation}
\hat\theta=\frac1p\,\frac{\mathrm{Ai}\left((4p)^{1/3}y\right)}{\mathrm{Ai}(0)} .
\end{equation}
Its slope at the wafer is
\begin{equation}
-\frac{d\hat\theta}{dy}\bigg|_{0}=4^{1/3}\kappa\,p^{-2/3},\qquad
\kappa=-\frac{\mathrm{Ai}'(0)}{\mathrm{Ai}(0)}=\frac{3^{1/3}\Gamma(2/3)}{\Gamma(1/3)} .
\end{equation}
The inverse transform of $p^{-2/3}$ is $X^{-1/3}/\Gamma(2/3)$. Hence
\begin{equation}
-\frac{\partial\theta}{\partial y}\bigg|_{0}
=\frac{4^{1/3}\,3^{1/3}}{\Gamma(1/3)}\,X^{-1/3}.
\end{equation}

\textbf{Return to physical variables.} At fixed $r$, $\partial/\partial z=\sqrt{G/2}\,r\,\partial/\partial y$. The transfer coefficient is
\begin{equation}
k_\infty=D\sqrt{\frac G2}\,r\,\frac{12^{1/3}}{\Gamma(1/3)}
\left(\frac{D\sqrt{2G}\,r^3}{3}\right)^{-1/3}
=\frac{3^{2/3}}{\Gamma(1/3)}\,D^{2/3}G^{1/3}. \label{eq:second}
\end{equation}
The factor $r$ from the coordinate cancels the factor $r^{-1}$ from $X^{-1/3}$. Growth of the wall shear with radius offsets the ageing of the layer, and $k_\infty$ is uniform. Now insert $G^{1/3}=s^{1/3}a^{1/2}\nu^{-1/6}$. Since $\Gamma(\frac13)=3\Gamma(\frac43)$,
\begin{equation}
\frac{3^{2/3}s^{1/3}}{\Gamma(1/3)}=\frac{(s/3)^{1/3}}{\Gamma(4/3)}=\beta ,
\end{equation}
and (\ref{eq:second}) is the result (\ref{eq:result}).

\textbf{Consistency of the dropped term.} Equation (\ref{eq:leveque}) and its conditions are unchanged by $y\to\lambda y$, $X\to\lambda^3X$. The solution therefore depends on
\begin{equation}
\frac{y^3}{X}=\frac{3Gz^3}{4D},
\end{equation}
which contains no $r$. Radial diffusion vanishes for this solution, so dropping it causes no error here. The remaining approximation is the linear wall profile of $u_r$.

\section*{(d) Numbers for the model gas}

With the given strain rate and the assumed $\nu$ and $D$, (\ref{eq:result}) gives
\begin{equation}
k_\infty= 4.48\ \mathrm{cm/s}.
\end{equation}
The full expression (\ref{eq:full}), with $I$ integrated numerically from the computed flow, gives
\begin{equation}
k= 4.17\ \mathrm{cm/s}.
\end{equation}
At this Schmidt number the limiting formula is too high by 7.3\%. The ratio at other Schmidt numbers follows from the same integral:

\begin{center}
\begin{tabular}{cc}
$\mathrm{Sc}$ & $k/k_\infty$\\ \hline
3 & 0.932\\
10 & 0.957\\
100 & 0.981\\
1000 & 0.991
\end{tabular}
\end{center}

The ratio rises towards 1 down the table and stays below it, as the bound in (b) requires.

The equivalent diffusion film, $D/k$, is 2.40 mm thick, while the viscous length $\sqrt{\nu/a}$ is 2.74 mm. These values belong to the model gas, since they rest on the assumed $\nu$ and $D$.

Two scalings follow from (\ref{eq:full}) without the large-$\mathrm{Sc}$ limit. At fixed $\nu$ and $D$, $k$ is proportional to $a^{1/2}$, so doubling $k$ requires a strain rate of 160 s$^{-1}$. If $\nu$ and $D$ both vary as the inverse of pressure at fixed temperature, $\mathrm{Sc}$ is unchanged and $k$ varies as $p_{\mathrm{gas}}^{-1/2}$ at fixed $a$.

\section*{(e) What each route assumes}

\textbf{Shared.} Both routes use the premises listed under the problem, the outer velocity $ar$, a perfectly absorbing wafer and a uniform supply $c_0$. Both take $s$ from the flow solution in (a). They are independent in their treatment of mass transfer, but an error in $s$ would enter both.

\textbf{First route.} It assumes from the start that $c$ depends on $z$ alone. This requires the wafer condition and the supply to be uniform over the region where $u_r=arF'$ holds. It uses the complete axial velocity, so large $\mathrm{Sc}$ enters at the last step, as the limit of an integral. It therefore also yields $k$ at finite $\mathrm{Sc}$ and the sign of the error.

\textbf{Second route.} It does not assume that $k$ is uniform; uniformity is an outcome. It assumes large $\mathrm{Sc}$ from the start, by using the linear wall profile throughout the concentration layer, and it drops radial diffusion before solving. It also needs absorption to begin at the axis, because the entry condition is set at $r=0$.